**Coulomb drag and particle-hole symmetry: numerical tests**

The program tests that drag is odd in the interlayer coupling `u` when one layer is particle-hole symmetric, so that its second-order part vanishes. `S` is the spectrum of transitions in a layer, `G` the same spectrum weighted by the change of velocity times scattering time, and `Pi` the polarization. For two coupled rings it asserts that the current correlator is odd in `u` and nearly cubic at half filling of the passive ring, and that its even part is nearly quadratic away from half filling. For a driven ring it asserts that a single travelling wave gives no current at half filling, whereas two harmonics do. It also compares a discrete two-layer collision integral with its factorized form, and the one-dimensional graphene integrals with direct sums over wave vectors. For graphene sheets 5 nm apart at 200 K, with 10¹¹ electrons per cm² in the active layer, the output shows a drag of 11.7 Ω at equal densities, for a constant scattering time and a mean free path much longer than the inverse of the transferred wave number. It shows zero, to rounding, when the passive layer is neutral. The interlayer friction rate at neutrality is 0.37 per ps, so momentum transfer remains. The drag at equal densities depends strongly on the scattering model: it is 21 Ω for a scattering time proportional to energy and 105 Ω in the pure-drift limit.

## Numerical check

```python
# RESULT UNDER TEST: Coulomb drag is an odd function of the interlayer coupling
# when one layer is particle-hole symmetric, so its second-order part vanishes,
# although interlayer scattering and momentum transfer remain finite.
# Symbols: q wave number in kT/(hbar v); w energy transfer in kT; mu chemical
# potential in kT; S transition spectrum; G the same spectrum weighted by the
# change of l = velocity * scattering time along q (rectification function
# when the mean free path is much longer than 1/q);
# Pi polarization, Im Pi = pi S; tau ~ |energy|^p with p = 0 or 1.
# Drag resistivity = -E2/J1 at J2 = 0, positive for carriers of like sign.
import numpy as np
from scipy import constants as C
from scipy.special import expit, dawsn
from scipy.optimize import brentq

pi = np.pi
G_DEG = 4.0   # spin and valley degeneracy of graphene


def gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


# ---------- 1. exact diagonalization of two coupled interacting rings ----------
L = 6


def ring_layer(number):
    states = [s for s in range(2**L) if bin(s).count("1") == number]
    index = {s: i for i, s in enumerate(states)}
    hop = np.zeros((len(states), len(states)))
    for s in states:
        for j in range(L):
            i = (j + 1) % L
            if (s >> j) & 1 and not (s >> i) & 1:
                sign = (-1)**(number - 1) if j == L - 1 else 1
                hop[index[s ^ (1 << j) ^ (1 << i)], index[s]] += sign
    occ = np.array([[(s >> j) & 1 for j in range(L)] for s in states], float)
    intralayer = 0.5 * np.sum(occ * np.roll(occ, -1, axis=1), axis=1)
    return -(hop + hop.T) + np.diag(intralayer), 1j * (hop - hop.T), occ


def cross_correlator(n1, n2, coupling, beta=1.0, freq=0.5):
    h1, j1, o1 = ring_layer(n1)
    h2, j2, o2 = ring_layer(n2)
    one1, one2 = np.eye(len(h1)), np.eye(len(h2))
    shape = np.eye(L) + 0.4 * (np.roll(np.eye(L), 1, 0) + np.roll(np.eye(L), -1, 0))
    h = np.kron(h1, one2) + np.kron(one1, h2)
    h = h + coupling * np.diag((o1 @ shape @ o2.T).ravel())
    e, v = np.linalg.eigh(h)
    a = v.T @ np.kron(j1, one2) @ v
    b = v.T @ np.kron(one1, j2) @ v
    p = np.exp(-beta * (e - e[0]))
    p /= p.sum()
    gap = e[None, :] - e[:, None]
    weight = (p[:, None] - p[None, :]) * gap / (gap**2 + freq**2)
    return float(np.real(np.sum(weight * b * a.T)))


u = 0.05
k_half = {c: cross_correlator(2, 3, c) for c in (u, -u, 2 * u, -2 * u)}
k_dop = {c: cross_correlator(2, 2, c) for c in (u, -u, 2 * u, -2 * u)}
even_half = (k_half[2 * u] + k_half[-2 * u]) / 2
even_dop = (k_dop[2 * u] + k_dop[-2 * u]) / 2
ratio_half = k_half[2 * u] / k_half[u]
ratio_dop = even_dop / ((k_dop[u] + k_dop[-u]) / 2)
assert abs(even_half) < 1e-6 * abs(k_half[2 * u])
assert abs(even_dop) > 1e3 * abs(even_half)
assert abs(ratio_half - 8) < 0.5 and abs(ratio_dop - 4) < 0.3


# ---------- 2. one layer driven by a travelling potential ----------
def driven_current(mu, phi1, phi2, sites=24, temp=0.5, dt=0.05, steps=400):
    shift = np.roll(np.eye(sites), 1, axis=0)
    h0 = -(shift + shift.T)
    current = 1j * (shift - shift.T)
    e, v = np.linalg.eigh(h0)
    rho = (v * expit((mu - e) / temp)) @ v.T.astype(complex)
    x = np.arange(sites)
    total = 0.0
    for n in range(steps):
        phase = 2 * pi * 2 * x / sites - 0.6 * (n + 0.5) * dt
        pot = phi1 * np.cos(phase) + phi2 * np.cos(2 * phase)
        e, v = np.linalg.eigh(h0 + np.diag(pot))
        step = (v * np.exp(-1j * e * dt)) @ v.T
        rho = step @ rho @ step.conj().T
        total += np.real(np.trace(rho @ current))
    return total / steps


wave_neutral = driven_current(0.0, 0.5, 0.0)
wave_doped = driven_current(-0.8, 0.5, 0.0)
two_plus = driven_current(0.0, 0.5, 0.4)
two_minus = driven_current(0.0, -0.5, -0.4)
assert abs(wave_neutral) < 1e-9 and abs(wave_doped) > 1e-4
assert abs(two_plus) > 1e-6 and abs(two_plus + two_minus) < 1e-9


# ---------- 3. collision integral against its factorized form ----------
rng = np.random.default_rng(4)
M = 9
en1, en2 = rng.permutation(M) - 4, rng.permutation(M) - 4
l1, l2 = rng.normal(size=M), rng.normal(size=M)
f1, f2 = expit(0.7 - en1), expit(-0.4 - en2)
strength = np.array([1 / (1 + min(m, M - m)) for m in range(M)])


def collision_current(eta):
    g1 = f1 + eta * f1 * (1 - f1) * l1
    rate = np.zeros(M)
    for a1 in range(M):
        for a2 in range(M):
            for m in range(1, M):
                b1, b2 = (a1 + m) % M, (a2 - m) % M
                if en1[a1] + en2[a2] == en1[b1] + en2[b2]:
                    r = strength[m] * g1[a1] * f2[a2] * (1 - g1[b1]) * (1 - f2[b2])
                    rate[b2] += r
                    rate[a2] -= r
    return rate @ l2


def discrete_g(en, f, ell, m, w):
    return sum((f[a] - f[(a + m) % M]) * (ell[(a + m) % M] - ell[a])
               for a in range(M) if en[(a + m) % M] - en[a] == w)


brute = (collision_current(0.1) - collision_current(-0.1)) / 0.2
factored = sum(strength[m] * discrete_g(en1, f1, l1, m, w)
               * discrete_g(en2, f2, l2, -m, -w) / (8 * np.sinh(w / 2)**2)
               for m in range(1, M) for w in range(-M, M + 1) if w != 0)
assert abs(brute) > 1e-6 and abs(brute - factored) < 1e-9 * max(1, abs(brute))


# ---------- 4. graphene spectra as one-dimensional integrals ----------
def make_grid(q, dq, n_below, n_above, ymax=16.0):
    t, wt = gauss(n_below)
    th = pi / 2 * t[None, :]
    qq = q[:, None] + 0 * th
    below = (qq, qq * np.sin(th), qq * np.cos(th),
             dq[:, None] * qq * np.cos(th) * pi / 2 * wt)
    t, wt = gauss(n_above)
    y = ymax * t[None, :]**2
    qa = q[:, None] + 0 * y
    wa = np.sqrt(qa**2 + y**2)
    above = (qa, wa, y + 0 * qa, dq[:, None] * y / wa * 2 * ymax * t * wt)
    return [tuple(a.ravel() for a in part) for part in (below, above)]


def carriers(k, mu):
    return expit(mu - k) + expit(-mu - k)


def spectra_below(q, w, root, mu, n_in):
    q, w, root = q[:, None], w[:, None], root[:, None]
    t, wt = gauss(n_in)
    r = 8.0 * t
    s = q + r**2
    meas = 2 * r**2 * np.sqrt(2 * q + r**2) * 8.0 * wt
    lo, hi = (s - w) / 2, (s + w) / 2
    electron = expit(mu - lo) - expit(mu - hi)
    hole = expit(mu + hi) - expit(mu + lo)
    x_hi, x_lo = (s * w + q**2) / (2 * q), (s * w - q**2) / (2 * q)
    pre = G_DEG / (8 * pi**2) / root[:, 0]
    spec = pre * np.sum(meas * (electron + hole), axis=1)
    g0 = pre * np.sum(meas * (electron - hole) * (x_hi / hi - x_lo / lo), axis=1)
    g1 = pre * np.sum(meas * (electron - hole) * (x_hi - x_lo), axis=1)
    sub = 0.0
    for sg in (1, -1):
        start = sg * np.arctan2(w, root)
        chi = start + (pi / 2 - start) * t
        kk = np.maximum((q * np.sin(chi) - sg * w) / 2, 0)
        sub = sub + np.sum((pi / 2 - start) * wt * (q * np.cos(chi))**2
                           * carriers(kk, mu), axis=1) / (2 * root[:, 0])
    total = 2 * (np.log1p(np.exp(mu)) + np.log1p(np.exp(-mu)))
    real = G_DEG * q[:, 0]**2 / (16 * root[:, 0]) + G_DEG / (4 * pi) * (total - sub)
    return np.array([spec, g0, g1, real])


def spectra_above(q, w, root, mu, n_in):
    q, w, root = q[:, None], w[:, None], root[:, None]
    t, wt = gauss(n_in)
    chi = pi * (t - 0.5)
    d = q * np.sin(chi)
    meas = (q * np.cos(chi))**2 * pi * wt
    k, k2 = (w - d) / 2, (w + d) / 2
    occ = expit(mu + k) - expit(mu - k2)
    x2, x1 = (w * d + q**2) / (2 * q), (w * d - q**2) / (2 * q)
    pre = G_DEG / (8 * pi**2) / root[:, 0]
    spec = pre * np.sum(meas * occ, axis=1)
    g0 = pre * np.sum(meas * occ * (x2 / k2 + x1 / k), axis=1)
    g1 = pre * np.sum(meas * occ * (x2 + x1), axis=1)
    gap = root**2 / (w + q)
    x = q + gap * t**2
    part_a = np.sum(2 * gap * t * wt * carriers(gap * (1 - t**2) / 2, mu)
                    * np.sqrt(gap * t**2 * (x + q)), axis=1)
    r = 6.0 * t
    part_b = np.sum(4 * r * 6.0 * wt * carriers(r**2, mu)
                    * np.sqrt((gap + 2 * r**2) * (w + q + 2 * r**2)), axis=1)
    r = 8.0 * t
    part_c = np.sum(2 * r**2 * 8.0 * wt * carriers((q + r**2 + w) / 2, mu)
                    * np.sqrt(2 * q + r**2), axis=1)
    total = 2 * (np.log1p(np.exp(mu)) + np.log1p(np.exp(-mu)))
    real = G_DEG / (4 * pi) * (total + (part_c - part_a - part_b) / (2 * root[:, 0]))
    return np.array([spec, g0, g1, real])


def response(grid, mu, n_in=48):
    b, a = grid
    return np.hstack([spectra_below(*b[:3], mu, n_in), spectra_above(*a[:3], mu, n_in)])


# Gaussian average over w, taken directly from the definition as a sum over k
centre, width, q_test = 1.5, 0.3, 1.3


def direct_average(mu, asym=0.0):
    t, wt = gauss(500)
    k = (2 * t / (1 - t))[:, None]
    n_phi = 600
    phi = (np.arange(n_phi) + 0.5)[None, :] * pi / n_phi
    k2 = np.sqrt(k**2 + q_test**2 + 2 * k * q_test * np.cos(phi))
    cos_kk = (k + q_test * np.cos(phi)) / k2
    kx = k * np.cos(phi)
    meas = G_DEG / (4 * pi**2) * k * (2 / (1 - t)**2 * wt)[:, None] * 2 * pi / n_phi
    out = np.zeros(4)
    for a in (1, -1):
        for b in (1, -1):
            z = (b * k2 - a * k - centre) / width
            base = meas * (1 + a * b * cos_kk) / 2 * (expit(mu - a * k) - expit(mu - b * k2))
            bell = np.exp(-np.minimum(z**2, 700))
            d0 = b * (1 + asym * b) * (kx + q_test) / k2 - a * (1 + asym * a) * kx / k
            d1 = b * (1 + asym * b) * (kx + q_test) - a * (1 + asym * a) * kx
            out += [np.sum(base * bell), np.sum(base * bell * d0),
                    np.sum(base * bell * d1), np.sum(base * 2 * np.sqrt(pi) * dawsn(z))]
    return out


test_grid = make_grid(np.array([q_test]), np.array([1.0]), 100, 240)
tw = np.concatenate([p[1] for p in test_grid])
twt = np.concatenate([p[3] for p in test_grid])
bell_w = twt * np.exp(-((tw - centre) / width)**2)
formula_avg = response(test_grid, 0.8, 80) @ bell_w
direct_avg = direct_average(0.8)
neutral_avg = direct_average(0.0)
unequal_avg = direct_average(0.0, 0.3)
scale = abs(direct_avg[0]) + abs(direct_avg[3])
assert np.all(np.abs(formula_avg - direct_avg) < 2e-3 * scale)
assert abs(neutral_avg[1]) < 2e-3 * neutral_avg[0]
assert abs(neutral_avg[2]) < 2e-3 * neutral_avg[0]
assert unequal_avg[1] > 0.05 * unequal_avg[0]

# ---------- 5. two graphene layers in boron nitride ----------
temperature, distance, kappa, velocity = 200.0, 5e-9, 4.0, 1e6
kT = C.k * temperature
q_thermal = kT / (C.hbar * velocity)
alpha_vac = C.e**2 / (4 * pi * C.epsilon_0 * C.hbar * velocity)
ohm_unit = C.hbar / C.e**2


def density(mu):
    t, wt = gauss(200)
    k = 50 * t
    return G_DEG / (2 * pi) * np.sum(50 * wt * k * (expit(mu - k) - expit(-mu - k)))


def moment(mu, power):
    t, wt = gauss(200)
    k = 50 * t
    fe, fh = expit(mu - k), expit(-mu - k)
    return G_DEG / (4 * pi) * np.sum(50 * wt * k**power * (fe * (1 - fe) + fh * (1 - fh)))


def chemical_potential(n_cm2):
    target = n_cm2 * 1e4 / q_thermal**2
    return 0.0 if n_cm2 == 0 else brentq(lambda m: density(m) - target, -20, 20)


def coupled_integrals(grid, r1, r2, eps, dist):
    q, w, wt = [np.concatenate([p[i] for p in grid]) for i in (0, 1, 3)]
    v = 2 * pi * alpha_vac / eps / q
    v12 = v * np.exp(-q * dist * q_thermal)
    p1, p2 = r1[3] + 1j * pi * r1[0], r2[3] + 1j * pi * r2[0]
    u12 = v12 / ((1 + v * p1) * (1 + v * p2) - v12**2 * p1 * p2)
    kern = wt * np.abs(u12)**2 / np.sinh(w / 2)**2 / 8
    return (np.sum(q * kern * r1[1] * r2[1]), np.sum(q * kern * r1[2] * r2[2]),
            np.sum(q**3 * kern * r1[0] * r2[0]))


def transport_grid(nq, nb, na):
    t, wt = gauss(nq)
    return make_grid(30 * t**2, 60 * t * wt, nb, na)


densities = [1e11, 1e10, 0.0, -1e11]
mus = {n: chemical_potential(n) for n in densities}
fine = transport_grid(48, 40, 360)
resp = {n: response(fine, mus[n]) for n in densities}


def summary(grid, r1, r2, n2, eps=kappa, dist=distance):
    i0, i1, fr = coupled_integrals(grid, r1, r2, eps, dist)
    m1, m2 = mus[1e11], mus[n2]
    rho0 = ohm_unit * i0 / (moment(m1, 1) * moment(m2, 1))
    rho1 = ohm_unit * i1 / (moment(m1, 2) * moment(m2, 2))
    return rho0, rho1, kT / C.hbar * fr / moment(m2, 3) * 1e-12, fr


res = {n: summary(fine, resp[1e11], resp[n], n) for n in densities}
coarse = transport_grid(36, 30, 240)
rc, rc0 = response(coarse, mus[1e11], 36), response(coarse, 0.0, 36)
res_c = summary(coarse, rc, rc, 1e11)
res_c0 = summary(coarse, rc, rc0, 0.0)
shift_rho = abs(res_c[0] / res[1e11][0] - 1)
shift_rate = abs(res_c0[2] / res[0.0][2] - 1)
assert shift_rho < 0.02 and shift_rate < 0.02
assert abs(res[0.0][0]) < 1e-9 and abs(res[0.0][1]) < 1e-9
assert res[1e11][0] > 0.1 and res[0.0][2] > 1e-3
assert abs(res[1e11][0] + res[-1e11][0]) < 1e-6 * res[1e11][0]

# sizes of neglected effects
drift_limit = ohm_unit * res[1e11][3] / density(mus[1e11])**2
eps_in, eps_out = 6.7, 3.6   # rough dielectric constants of boron nitride
aniso = summary(fine, resp[1e11], resp[1e11], 1e11, np.sqrt(eps_in * eps_out),
                distance * np.sqrt(eps_in / eps_out))
aniso0 = summary(fine, resp[1e11], resp[0.0], 0.0, np.sqrt(eps_in * eps_out),
                 distance * np.sqrt(eps_in / eps_out))
one, small = np.array([1.0]), np.array([1e-3])
static = [spectra_below(one, small, np.sqrt(one - small**2), m, 80)[3][0]
          for m in (mus[1e11], 0.0)]
v_in = 2 * pi * alpha_vac / kappa
v_x = v_in * np.exp(-distance * q_thermal)
u_static = v_x / ((1 + v_in * static[0]) * (1 + v_in * static[1])
                  - v_x**2 * static[0] * static[1])
expansion = u_static * np.sqrt(static[0] * static[1])
hop_near, hop_next = 3.0, 0.1   # rough hopping energies of graphene in eV
band_asym = hop_next * (3 * kT / C.e) / hop_near**2
fermi_ref = C.hbar * velocity * np.sqrt(pi * 1e16)
v_log = alpha_vac / kappa / 4 * np.log(fermi_ref / kT)
decay = np.sqrt(2 * 0.5 * C.m_e * 1.5 * C.e) / C.hbar
log_tunnel = -2 * decay * distance / np.log(10)

print(f"rings, passive half filled: correlator at u=+0.1: {k_half[2*u]:.4e}")
print(f"rings, passive half filled: correlator at u=-0.1: {k_half[-2*u]:.4e}")
print(f"rings, half filled: growth on doubling u: {ratio_half:.3f}")
print(f"rings, passive doped: even part at u=0.1: {even_dop:.4e}")
print(f"rings, doped: growth of even part on doubling u: {ratio_dop:.3f}")
print(f"driven ring, one wave, neutral: current {wave_neutral:.1e} (hopping/hbar)")
print(f"driven ring, one wave, doped: current {wave_doped:.4e} (hopping/hbar)")
print(f"driven ring, two waves, neutral: current {two_plus:.4e} (hopping/hbar)")
print(f"same, potential reversed: current {two_minus:.4e} (hopping/hbar)")
print(f"collision integral, direct: {brute:.6e}; factorized: {factored:.6e}")
print(f"mu=0.8 kT averages S, G(p=0), direct: {direct_avg[0]:.5f}, {direct_avg[1]:.5f}")
print(f"mu=0.8 kT averages S, G(p=0), formula: {formula_avg[0]:.5f}, {formula_avg[1]:.5f}")
print(f"mu=0.8 kT average Re Pi, direct and formula: {direct_avg[3]:.5f}, {formula_avg[3]:.5f}")
print(f"mu=0 averages S, G(p=0), direct: {neutral_avg[0]:.5f}, {neutral_avg[1]:.1e}")
print(f"mu=0, times 1.3:0.7 for electrons:holes, G: {unequal_avg[1]:.5f}")
print(f"temperature: {temperature:.0f} K; kT: {kT/C.e*1e3:.2f} meV")
print(f"layer distance: {distance*1e9:.1f} nm; dielectric constant: {kappa:.1f}")
print(f"velocity: {velocity:.1e} m/s; coupling alpha: {alpha_vac/kappa:.3f}")
print(f"thermal wave number: {q_thermal*1e-9:.4f} 1/nm")
print("active layer density: 1.0e+11 cm^-2 (electrons)")
for n in densities:
    print(f"passive density {n:+.1e} cm^-2: mu {mus[n]:+.3f} kT, "
          f"drag {res[n][0]:+.4g} ohm, friction rate {res[n][2]:.4f} 1/ps")
print(f"mesh shift of drag at 1e11 cm^-2: {100*shift_rho:.3f} %")
print(f"mesh shift of friction rate at neutrality: {100*shift_rate:.3f} %")
print(f"drag at 1e11 cm^-2 with tau ~ |energy|: {res[1e11][1]:.3f} ohm")
print(f"drag at neutrality with tau ~ |energy|: {res[0.0][1]:.1e} ohm")
print(f"drag at 1e11 cm^-2, pure drift limit: {drift_limit:.3f} ohm")
print(f"drag at 1e11 cm^-2, anisotropic dielectric: {aniso[0]:.3f} ohm")
print(f"drag at neutrality, anisotropic dielectric: {aniso0[0]:.1e} ohm")
print(f"static interlayer expansion parameter at thermal q: {expansion:.3f}")
print(f"relative electron-hole band asymmetry at 3 kT: {band_asym:.1e}")
print(f"relative velocity rise, leading-log estimate: {v_log:.2f}")
print(f"log10 of tunnelling factor (1.5 eV, 0.5 m_e barrier): {log_tunnel:.1f}")
print("all assertions hold")
```

Output:

```
rings, passive half filled: correlator at u=+0.1: 1.0647e-05
rings, passive half filled: correlator at u=-0.1: -1.0647e-05
rings, half filled: growth on doubling u: 7.836
rings, passive doped: even part at u=0.1: -2.3559e-03
rings, doped: growth of even part on doubling u: 3.992
driven ring, one wave, neutral: current 3.7e-14 (hopping/hbar)
driven ring, one wave, doped: current 7.5236e-01 (hopping/hbar)
driven ring, two waves, neutral: current 7.5528e-01 (hopping/hbar)
same, potential reversed: current -7.5528e-01 (hopping/hbar)
collision integral, direct: 1.350147e-01; factorized: 1.350147e-01
mu=0.8 kT averages S, G(p=0), direct: 0.12462, 0.00392
mu=0.8 kT averages S, G(p=0), formula: 0.12462, 0.00392
mu=0.8 kT average Re Pi, direct and formula: -0.35926, -0.35926
mu=0 averages S, G(p=0), direct: 0.11705, 1.3e-06
mu=0, times 1.3:0.7 for electrons:holes, G: 0.01756
temperature: 200 K; kT: 17.23 meV
layer distance: 5.0 nm; dielectric constant: 4.0
velocity: 1.0e+06 m/s; coupling alpha: 0.547
thermal wave number: 0.0262 1/nm
active layer density: 1.0e+11 cm^-2 (electrons)
passive density +1.0e+11 cm^-2: mu +1.471 kT, drag +11.68 ohm, friction rate 0.2185 1/ps
passive density +1.0e+10 cm^-2: mu +0.165 kT, drag +2.233 ohm, friction rate 0.3686 1/ps
passive density +0.0e+00 cm^-2: mu +0.000 kT, drag -2.093e-14 ohm, friction rate 0.3718 1/ps
passive density -1.0e+11 cm^-2: mu -1.471 kT, drag -11.68 ohm, friction rate 0.2185 1/ps
mesh shift of drag at 1e11 cm^-2: 0.000 %
mesh shift of friction rate at neutrality: 0.003 %
drag at 1e11 cm^-2 with tau ~ |energy|: 20.768 ohm
drag at neutrality with tau ~ |energy|: -3.0e-13 ohm
drag at 1e11 cm^-2, pure drift limit: 104.538 ohm
drag at 1e11 cm^-2, anisotropic dielectric: 8.665 ohm
drag at neutrality, anisotropic dielectric: -1.7e-14 ohm
static interlayer expansion parameter at thermal q: 0.280
relative electron-hole band asymmetry at 3 kT: 5.7e-04
relative velocity rise, leading-log estimate: 0.26
log10 of tunnelling factor (1.5 eV, 0.5 m_e barrier): -19.3
all assertions hold
```
